\section*{Final levels of an oscillator whose frequency doubles without displacement}

\section*{Question}

I am working through multiphonon capture at oxide traps near the Si/SiO$_2$ interface. In the simplest model, the two charge states of the trap have parabolic energy curves of equal curvature, and phonons are produced because the minimum moves when the charge changes. The extended theory also lets the curvature change. To isolate that part, I was given this exercise: double the frequency of a single mode, leave its minimum where it is, and start from the ground state. Show that only even levels of the new oscillator are reached, with probability 0.943 for level zero and 0.052 for level two.

I am stuck at the start. Nothing has been displaced, so why is any phonon produced at all? If some are, why in pairs? And how do I get the two numbers without integrating Hermite polynomials one level at a time? I would also like to know whether the even-level rule matters for a real trap.

\section*{Answer}

\subsection*{What the probabilities refer to}

Let the mode have coordinate $x$, momentum $p$ and mass $m$. Before and after the change of charge state its Hamiltonians are
\begin{equation}
H_i=\frac{p^2}{2m}+\frac12 m\omega_i^2x^2,\qquad i=1,2 ,
\end{equation}
with the same minimum, $x=0$. Call the ground state of $H_1$ $|g\rangle$ and the levels of $H_2$ $|n\rangle$, $n=0,1,2,\dots$ The required probabilities are
\begin{equation}
P_n=|c_n|^2,\qquad c_n=\langle n|g\rangle .
\end{equation}

If the well changes suddenly, the state has no time to change and is still $|g\rangle$ just afterwards; $P_n$ is then the probability of finding level $n$. The same $P_n$ is the Franck--Condon factor of an electronic transition whose coupling does not depend on $x$ (the Condon approximation). It is not a capture rate, which also contains the electronic coupling and energy conservation.

Phonons appear without a displacement because $|g\rangle$ has the wrong width for the new well. Its Gaussian is too broad to be the ground state of the stiffer oscillator, so it must contain excited levels as well.

\subsection*{Why the levels are even}

The Gaussian $\langle x|g\rangle$ is even in $x$. The wavefunction of level $n$ has parity $(-1)^n$ about the same point. For odd $n$ the overlap integrand is odd and its integral vanishes, so $P_n=0$.

The Hamiltonian tells the same story. The change is $H_2-H_1=\frac12m(\omega_2^2-\omega_1^2)x^2$, and $x^2$ moves an oscillator by zero or two levels. A displacement would add a term linear in $x$, which moves it by one.

\subsection*{All the overlaps from one operator equation}

The Hermite integrals can be avoided by using the property that defines the initial ground state, $a|g\rangle=0$, where $a$ is the lowering operator of the first well. Let $b$ be that of the second:
\begin{equation}
a=\sqrt{\frac{m\omega_1}{2\hbar}}\,x+\frac{ip}{\sqrt{2m\hbar\omega_1}},\qquad
b=\sqrt{\frac{m\omega_2}{2\hbar}}\,x+\frac{ip}{\sqrt{2m\hbar\omega_2}} .
\end{equation}
Adding and subtracting $b$ and $b^\dagger$ gives
\begin{equation}
x=\sqrt{\frac{\hbar}{2m\omega_2}}\,(b+b^\dagger),\qquad
p=-i\sqrt{\frac{m\hbar\omega_2}{2}}\,(b-b^\dagger).
\end{equation}
Both wells describe the same particle, so these $x$ and $p$ may be inserted into $a$. The factor $i$ in front of $p$ cancels the $-i$:
\begin{align}
a&=\frac12\sqrt{\frac{\omega_1}{\omega_2}}\,(b+b^\dagger)
+\frac12\sqrt{\frac{\omega_2}{\omega_1}}\,(b-b^\dagger)\nonumber\\
&=\frac{(\omega_1+\omega_2)\,b-(\omega_2-\omega_1)\,b^\dagger}{2\sqrt{\omega_1\omega_2}} .
\end{align}

Now write $|g\rangle=\sum_n c_n|n\rangle$ and use $b|n\rangle=\sqrt n\,|n-1\rangle$ and $b^\dagger|n\rangle=\sqrt{n+1}\,|n+1\rangle$. The condition $a|g\rangle=0$ becomes
\begin{equation}
\sum_n c_n\left[(\omega_1+\omega_2)\sqrt n\,|n-1\rangle-(\omega_2-\omega_1)\sqrt{n+1}\,|n+1\rangle\right]=0 .
\end{equation}
The levels are orthogonal, so the coefficient of each one must vanish. Level $|n\rangle$ receives the first term from $c_{n+1}$ and the second from $c_{n-1}$:
\begin{equation}
(\omega_1+\omega_2)\sqrt{n+1}\,c_{n+1}=(\omega_2-\omega_1)\sqrt n\,c_{n-1}.
\end{equation}
For $n=0$ the right side is zero, so $c_1=0$. The recurrence joins levels two apart, hence $c_3=c_5=\dots=0$, in agreement with parity. With
\begin{equation}
r=\frac{\omega_2-\omega_1}{\omega_2+\omega_1},
\end{equation}
putting $n=2k-1$ and squaring gives, for the even levels,
\begin{equation}
P_{2k}=r^2\,\frac{2k-1}{2k}\,P_{2k-2}.
\label{rec}
\end{equation}

\subsection*{Fixing the probability of level zero}

Repeated use of (\ref{rec}) produces the product
\begin{equation}
\prod_{j=1}^{k}\frac{2j-1}{2j}=\frac{(2k)!/(2^kk!)}{2^kk!}=\frac{(2k)!}{4^k\,k!^2},
\end{equation}
because the product of the odd numbers up to $2k-1$ is $(2k)!$ divided by the product of the even numbers, $2^kk!$. Therefore
\begin{equation}
P_{2k}=P_0\,\frac{(2k)!}{4^k\,k!^2}\,r^{2k}.
\end{equation}
These numerical factors are the coefficients of the binomial series
\begin{equation}
(1-z)^{-1/2}=\sum_{k=0}^{\infty}\frac{(2k)!}{4^k\,k!^2}\,z^k,\qquad |z|<1 .
\end{equation}
Since $r^2<1$ for any two positive frequencies, the series may be used at $z=r^2$. The probabilities must add up to one, so $P_0(1-r^2)^{-1/2}=1$. Moreover
\begin{equation}
1-r^2=\frac{(\omega_1+\omega_2)^2-(\omega_2-\omega_1)^2}{(\omega_1+\omega_2)^2}
=\frac{4\omega_1\omega_2}{(\omega_1+\omega_2)^2},
\end{equation}
and therefore
\begin{equation}
P_0=\sqrt{1-r^2}=\frac{2\sqrt{\omega_1\omega_2}}{\omega_1+\omega_2}.
\label{p0}
\end{equation}

The one integral that is easy to do directly confirms this. With the normalized Gaussians $(m\omega_i/\pi\hbar)^{1/4}e^{-m\omega_ix^2/2\hbar}$,
\begin{equation}
c_0=\left(\frac{m^2\omega_1\omega_2}{\pi^2\hbar^2}\right)^{1/4}\sqrt{\frac{2\pi\hbar}{m(\omega_1+\omega_2)}},
\end{equation}
whose square is (\ref{p0}).

\subsection*{The numbers}

For $\omega_2=2\omega_1$ we have $r=1/3$, and
\begin{align}
P_0&=\frac{2\sqrt2}{3}=0.943,\\
P_2&=\frac12\cdot\frac19\,P_0=\frac{P_0}{18}=0.052,\\
P_4&=\frac34\cdot\frac19\,P_2=\frac{P_2}{12}=0.0044 .
\end{align}
Levels zero and two together hold 0.995 of the probability.

Two special cases help in reading the result. Exchanging $\omega_1$ and $\omega_2$ changes the sign of $r$, and the $P_n$ depend on $r^2$, so halving the frequency gives the same probabilities as doubling it. For a small change, $\omega_2=(1+\epsilon)\omega_1$, one has $r\approx\epsilon/2$ and $P_2\approx\epsilon^2/8$: phonon production is second order in the frequency change. A doubling is not a small change, but $r^2$ is then still only $1/9$, so $P_2/P_0=r^2/2=1/18$ and most of the weight stays in level zero.

\subsection*{An energy check}

In $|g\rangle$ the mean kinetic energy is $\hbar\omega_1/4$ and $\langle x^2\rangle=\hbar/(2m\omega_1)$. The mean energy in the new well is therefore
\begin{equation}
\langle H_2\rangle=\frac{\hbar\omega_1}{4}+\frac12m\omega_2^2\,\frac{\hbar}{2m\omega_1}
=\frac{\hbar(\omega_1^2+\omega_2^2)}{4\omega_1}.
\end{equation}
Subtract the zero-point energy $\hbar\omega_2/2$ and divide by $\hbar\omega_2$ to get the mean level number:
\begin{equation}
\langle n\rangle=\frac{\omega_1^2+\omega_2^2-2\omega_1\omega_2}{4\omega_1\omega_2}
=\frac{(\omega_2-\omega_1)^2}{4\omega_1\omega_2}=\frac18 .
\end{equation}
From the probabilities, levels two and four contribute $2(0.0524)+4(0.0044)=0.122$; the higher levels supply the small remainder.

\subsection*{In the units of an oxide trap}

Take $\hbar\omega_1=40$ meV and $\hbar\omega_2=80$ meV. The zero-point energy before the change is 20 meV. Just after a sudden change the mean energy is $40(1+4)/4=50$ meV, which is 10 meV above the new ground level at 40 meV. That excess is $1/8$ of an 80 meV quantum. For a mode mass of 28 u, the rms width $\sqrt{\hbar/2m\omega}$ is 4.3 pm for $|g\rangle$ and 3.1 pm for the new ground state; this is the mismatch that creates the phonons.

In a nonradiative transition, energy conservation selects the final level. Let $\Delta$ be the height of the initial minimum above the final one. Then $\Delta+20\ \mathrm{meV}=(n+\frac12)\,80\ \mathrm{meV}$. With $n=2k$ this gives $\Delta=20+160k$ meV, so the allowed resonances are 160 meV apart instead of 80 meV. This holds for a coupling independent of $x$, a mode in its ground state and an initial state of one sharp energy. A coupling purely linear in $x$, as in the usual first-order nonradiative matrix element, selects the odd levels instead and gives $\Delta=100+160k$ meV. Thermally occupied initial levels add resonances in between; at 300 K the one from level one to level one, at $\Delta=60$ meV, has weight 0.14. Carriers captured from a band have a spread of energies, which blurs the resonances.

\subsection*{What breaks the rule}

\paragraph{Temperature.} Initial level $k$ has parity $(-1)^k$ and feeds final levels of that same parity. With $x_T=e^{-\hbar\omega_1/k_BT}$, the initial populations are $(1-x_T)x_T^k$, and the total weight in odd final levels is
\begin{equation}
P_{\rm odd}=(1-x_T)(x_T+x_T^3+\dots)=\frac{(1-x_T)\,x_T}{1-x_T^2}=\frac{x_T}{1+x_T}.
\end{equation}
At 300 K, $x_T=0.213$ and $P_{\rm odd}=0.18$; at 398 K it is 0.24. It falls to 0.01 when $x_T=1/99$, which for the 40 meV mode means $T=101$ K. Parity is still conserved at any temperature, but ``even levels only'' requires a cold mode.

\paragraph{Displacement.} Let the initial Gaussian be centred a distance $d$ from the final minimum. The parity operator $\Pi$ about that minimum has the eigenvalue $(-1)^n$ in level $n$, so $\langle\Pi\rangle=P_{\rm even}-P_{\rm odd}=1-2P_{\rm odd}$. Reflection moves the centre from $d$ to $-d$, and $\langle\Pi\rangle$ is the overlap of the two Gaussians. Their exponents add to
\begin{equation}
-\frac{m\omega_1}{2\hbar}\left[(x-d)^2+(x+d)^2\right]=-\frac{m\omega_1}{\hbar}(x^2+d^2),
\end{equation}
and the $x^2$ part integrates to one with the normalization. Hence
\begin{equation}
P_{\rm odd}=\frac12\left(1-e^{-m\omega_1d^2/\hbar}\right).
\label{odd}
\end{equation}
For level zero, complete the square in the overlap with the final Gaussian:
\begin{equation}
\omega_1(x-d)^2+\omega_2x^2=(\omega_1+\omega_2)\left(x-\frac{\omega_1d}{\omega_1+\omega_2}\right)^2+\frac{\omega_1\omega_2d^2}{\omega_1+\omega_2}.
\end{equation}
The last term multiplies $c_0$ by a constant. After squaring, (\ref{p0}) acquires the factor $\exp[-m\omega_1\omega_2d^2/\hbar(\omega_1+\omega_2)]$.

Define the relaxation energy in the final well, $E_R=\frac12m\omega_2^2d^2$. For $\omega_2=2\omega_1$ the exponent in (\ref{odd}) is $E_R/(2\hbar\omega_1)$ and the one for level zero is $E_R/(3\hbar\omega_1)$. An odd weight of 0.01 is reached at $E_R=-80\ln0.98=1.6$ meV. So ``without displacement'' is a strict condition.

\paragraph{Oxide field.} A field $\mathcal E$ acting on a mode charge $q$, taken equal in both charge states, moves each minimum by $q\mathcal E/m\omega_i^2$. The softer well moves further, which leaves a relative displacement $d=3q\mathcal E/(4m\omega_1^2)$. For one elementary charge, 28 u and 5 MV/cm, this is 0.35 pm, and (\ref{odd}) gives $P_{\rm odd}=0.0016$.

\paragraph{Anharmonicity.} Even terms such as $x^4$ leave the well symmetric, and the parity argument stands. Odd terms break it. If the initial well stays harmonic and the final one is a Morse well of depth 4 eV, with its minimum and curvature there unchanged, numerical diagonalization gives a weight of 0.004 in the odd-numbered levels.

\subsection*{Does it matter for a real trap?}

The example is modelled on charge traps in amorphous SiO$_2$ near the silicon interface, which are invoked to explain bias-temperature instability. Effective mode energies of some tens of meV and relaxation energies of the order of 1 eV are rough values for them. The factor of two in frequency is set by your exercise and should not be read as a property of a particular defect. Of the assumptions tested here, zero displacement fails most severely; the start from the ground state also fails at room temperature, as shown above. With $E_R=1$ eV and everything else unchanged, $d=22$ pm, five times the rms width of $|g\rangle$. Odd and even levels then share the probability equally to the four decimals computed. Level zero drops from 0.943 to
\begin{equation}
0.943\,e^{-1000/120}=2.3\times10^{-4},
\end{equation}
and the likeliest final level is $n=11$, an odd one, with probability 0.08. These figures are for harmonic wells. At so large a displacement anharmonicity matters far more than it did without one, and it can move the likeliest level by several places.

For such a trap, then, the even-level pattern is lost, although the frequency change still affects the overlaps. The one-mode model also leaves out the other vibrations of the oxide, their mixing between the two charge states, and any dependence of the electronic coupling on $x$. A coupling term proportional to $x$ is odd, so it would connect $|g\rangle$ to odd levels even with no displacement.

The numerical output below lists the values to more digits.

\section*{Computed results}
\begin{verbatim}
frequency ratio w2/w1: 2.0
r = (w2-w1)/(w2+w1): 0.3333
probability of final level 0: 0.94281
probability of final level 1: 0.00000
probability of final level 2: 0.05238
probability of final level 3: 0.00000
probability of final level 4: 0.00436
probability of final level 5: 0.00000
probability of final level 6: 0.00040
sum of levels 0 and 2: 0.99519
weight of all levels from 4 up: 0.00481
ratio P2/P0: 0.05556
mean final level number: 0.1250
initial quantum: 40.0 meV
final quantum: 80.0 meV
spacing of allowed final levels: 160.0 meV
initial zero-point energy: 20.00 meV
final zero-point energy: 40.00 meV
mean energy of g in final well: 50.00 meV
mean energy above final ground level: 10.00 meV
mode mass: 28.0 u
rms width of initial ground state: 4.32 pm
rms width of final ground state: 3.05 pm
Boltzmann factor x at 300 K: 0.2128
odd-level weight at 300 K: 0.1755
Boltzmann factor x at 398 K: 0.3115
odd-level weight at 398 K: 0.2375
temperature for odd weight 0.01: 101.0 K
relaxation energy for odd weight 0.01: 1.62 meV
relaxation energy of rough trap case: 1000 meV
displacement in trap case: 21.60 pm
odd-level weight in trap case: 0.5000
probability of level 0 in trap case: 2.266e-04
likeliest final level in trap case: 11
its probability: 0.0813
oxide field: 5.0 MV/cm
displacement by field: 0.350 pm
odd-level weight by field: 0.00164
depth of Morse final well: 4.0 eV
odd-level weight by Morse anharmonicity: 0.00385
\end{verbatim}
